## Direct valence from momentum balance: a two-beam model

An impurity in a conductor feels the field directly and also the momentum that scattered carriers deliver to it. Momentum balance ties the sum of both forces to the resistivity change. The direct part depends on whether the electrons that compensate the impurity conduct or stay attached to it.

### Premises and conventions

The elementary charge is $e>0$, electrons carry $-e$, and the field $E$ points along $+x$. The force on one impurity defines its effective valence through $F=Z^*eE$.

The host is jellium: a fixed positive background of density $n_0$ (in units of $e$), with fixed scatterers that give electrons of speed $v$ the relaxation time $\tau$ and mean free path $l=v\tau$. Impurities of density $N_d$ have ionic charge $Ze$ and transport cross-section $\sigma_{tr}$. Of the $Z$ compensating electrons per impurity, a share $f$ conducts and the share $1-f$ is attached to the ion. Neutrality then gives the conducting density

$$n=n_0+fZN_d .$$

The quantities $m$, $v$, $\tau$ and $\sigma_{tr}$ are held fixed when $N_d$ or $f$ changes. The attached electrons are at rest, so they pass the field force $-(1-f)ZeE$ on to the ion, and the direct force on the complex is $fZeE$.

### General statement

Let $u$ be the mean velocity of the conducting electrons and $K$ the mean force that one impurity exerts on them. In the steady state

$$-neE-\frac{nmu}{\tau}+N_dK=0,\qquad F=fZeE-K .$$

With $j=-neu$, $E=\rho j$ and $\rho_0=m/(n_0e^2\tau)$, the friction term becomes $-nmu/\tau=n_0eE\,\rho_0/\rho$. Hence $N_dK=neE-n_0eE\,\rho_0/\rho$, and inserting $n$ gives

$$Z^*=-\frac{n_0}{N_d}\,\frac{\rho-\rho_0}{\rho}. \tag{1}$$

The share $f$ has dropped out of the relation; it enters through $\rho$.

### Two momentum states

Let conducting electrons have momentum $+mv$ or $-mv$, with densities $n_+$ and $n_-$. A scattering event reverses the momentum. The reversal rates are $w_b=1/(2\tau)$ for the background and $w_i=N_dv\sigma_{tr}/2$ for the impurities, since each reversal changes the momentum by $2mv$. The field moves electrons from the $+$ beam to the $-$ beam at the rate $neE/(2mv)$ per volume, which supplies the momentum $-neE$ per volume and time. The steady state obeys

$$0=-\frac{neE}{2mv}-(w_b+w_i)(n_+-n_-),\qquad n_++n_-=n,$$

so that

$$n_+-n_-=-\frac{neE}{2mv(w_b+w_i)},\qquad \rho=\frac{2m(w_b+w_i)}{ne^2}.$$

The impurities receive the momentum $2mvw_i(n_+-n_-)$ per volume and time. Adding the direct force,

$$Z^*=fZ-\frac{n}{N_d}\,\frac{w_i}{w_b+w_i}
=\frac{fZ-n_0l\sigma_{tr}}{1+N_dl\sigma_{tr}}. \tag{2}$$

Inserting the model's $\rho$ into (1) gives the same expression, so the model fulfils the general statement at every $N_d$ for which both beam densities are positive.

To first order in $N_d$,

$$\frac{\rho-\rho_0}{\rho_0}=N_dl\sigma_{tr}-\frac{\delta n}{n_0},\qquad \delta n=fZN_d,$$

and for $N_d\to0$

$$Z^*=Z_d-n_0l\sigma_{tr},\qquad Z_d=fZ .$$

- **Das–Peierls counting**, $f=1$: all compensating electrons conduct, and $Z_d=Z$.
- **Bosvieux–Friedel counting**, $f=0$: the screening cloud is non-conducting and attached, and $Z_d=0$.

### Numbers for a model of interstitial Cu in Ge

Take a model of interstitial Cu in electron-doped Ge, with all parameters assumed: $Z=$ 1, $n_0=$ 10¹⁸ cm⁻³, $N_d=$ 10¹⁶ cm⁻³, $l=$ 40 nm, $\sigma_{tr}=$ 10 nm², $m=$ 0.2 electron masses, $v=$ 2 × 10⁵ m/s and $E=$ 100 V/cm.

The beam shares are $n_+/n=$ 0.4956 and $n_-/n=$ 0.5044, so both densities are positive. The products in (2) are $n_0l\sigma_{tr}=$ 0.400 and $N_dl\sigma_{tr}=$ 0.00400.

| Counting | $n/n_0$ | $(\rho-\rho_0)/\rho$ | $Z^*$ from (2) | $Z^*$ for $N_d\to0$ |
|---|---|---|---|---|
| $f=1$ | 1.010 | −0.00598 | 0.598 | 0.600 |
| $f=0$ | 1.000 | 0.00398 | −0.398 | −0.400 |

With $f=1$ the added carriers lower the resistivity and the force points along the field. With $f=0$ the resistivity rises and the force points against the field. The two values of $Z^*$ differ by $Z/(1+N_dl\sigma_{tr})=$ 0.996, which tends to $Z$ in the dilute limit. Momentum balance holds for both countings, so it does not by itself determine $f$; the direct valence follows once the conducting share is specified.